# Silicon Core-Level Shifts: Ground-State Electrostatics and Missing Final-State Relaxation: test program

```python
"""Silicon 2p shifts: electrostatic ground-state model and final-state relaxation.

Result under test, relative to SiH4:
    Delta E_B = k*Delta q + Delta V + Delta X - Delta R
E_B  binding energy of a Si 2p electron
q    charge of the Si atom in units of e
k    mean Coulomb repulsion between a 2p electron and one Si valence electron
V    potential energy scale e^2 sum(q_B/R_B) from the other atoms
X    valence shape, overlap, exchange and inner-shell changes
R    energy gained when all other electrons relax around the 2p hole
The relaxation is also tested against half the change in core repulsion.
Atomic units are used inside the molecular code; printed energies are in eV.
"""
import numpy as np
from scipy import constants
from scipy.integrate import quad
from pyscf import gto, scf

EV = constants.physical_constants["Hartree energy in eV"][0]
BOND = {"H": 1.48, "F": 1.58, "OH": 1.63}     # angstrom, chosen geometry
OH_LENGTH, SIOH_ANGLE = 0.96, 115.0           # angstrom, degrees
DIRECTIONS = np.array([[1, 1, 1], [-1, -1, 1],
                       [1, -1, -1], [-1, 1, -1]]) / np.sqrt(3)
Z_AXIS = np.array([0.0, 0.0, 1.0])


def uncontracted_silicon():
    exponents = {}
    for shell in gto.basis.load("cc-pvdz", "Si"):
        for row in shell[1:]:
            if hasattr(row, "__len__"):
                exponents.setdefault(shell[0], set()).add(float(row[0]))
    return [[l, [x, 1.0]] for l in sorted(exponents)
            for x in sorted(exponents[l], reverse=True)]


SI_BASIS = uncontracted_silicon()


def build(ligands, charge=0):
    atoms = [("Si", (0.0, 0.0, 0.0))]
    for ligand, direction in zip(ligands, DIRECTIONS):
        position = BOND[ligand] * direction
        atoms.append((ligand[0], tuple(position)))
        if ligand == "OH":
            side = np.cross(direction, Z_AXIS)
            side /= np.linalg.norm(side)
            angle = np.radians(SIOH_ANGLE)
            bond = -np.cos(angle) * direction + np.sin(angle) * side
            atoms.append(("H", tuple(position + OH_LENGTH * bond)))
    basis = {s: (SI_BASIS if s == "Si" else "6-31g")
             for s in {atom[0] for atom in atoms}}
    return gto.M(atom=atoms, basis=basis, charge=charge, spin=0,
                 unit="Angstrom", verbose=0)


def ground_state(mol, extra=None):
    mf = scf.RHF(mol)
    mf.conv_tol = 1e-9
    mf.max_cycle = 100
    if extra is not None:
        hamiltonian = mf.get_hcore() + extra
        mf.get_hcore = lambda *args: hamiltonian
    mf.kernel()
    assert mf.converged
    return mf


def silicon_core(mf):
    """Indices of Si 1s, 2s and the three 2p orbitals."""
    start, stop = mf.mol.aoslice_by_atom()[0, 2:]
    orbitals = mf.mo_coeff[:, mf.mo_occ > 0]
    weight = (orbitals * (mf.get_ovlp() @ orbitals))[start:stop].sum(axis=0)
    found = np.where(weight > 0.9)[0][:5]
    assert len(found) == 5
    return found


def initial_state(mf):
    mol = mf.mol
    core = silicon_core(mf)
    overlap = mf.get_ovlp()
    density = mf.make_rdm1()
    inner = 2 * mf.mo_coeff[:, core] @ mf.mo_coeff[:, core].T
    outer = density - inner
    p_orbitals = mf.mo_coeff[:, core[2:]]
    p_density = p_orbitals @ p_orbitals.T / 3
    coulomb, exchange = mf.get_jk(mol, p_density)
    with mol.with_rinv_origin(mol.atom_coord(0)):
        inverse_r = mol.intor("int1e_rinv")
    own_nucleus = -mol.atom_charge(0) * inverse_r
    other_nuclei = mol.intor("int1e_nuc") - own_nucleus
    electrostatic = -(np.sum(p_density * other_nuclei)
                      + np.sum(outer * coulomb))
    exchange_part = 0.5 * np.sum(outer * exchange)
    inner_part = -(np.sum(p_density * (mol.intor("int1e_kin") + own_nucleus))
                   + np.sum(inner * coulomb) - 0.5 * np.sum(inner * exchange))
    binding = -np.mean(mf.mo_energy[core[2:]])
    assert abs(binding - electrostatic - exchange_part - inner_part) < 1e-4

    slices = mol.aoslice_by_atom()[:, 2:]
    values, vectors = np.linalg.eigh(overlap)
    root = (vectors * np.sqrt(values)) @ vectors.T
    populations = [np.sum(outer * overlap, axis=1),
                   np.diag(root @ outer @ root)]
    nuclear = mol.atom_charges().astype(float)
    nuclear[0] -= 10
    distance = np.linalg.norm(mol.atom_coords() - mol.atom_coord(0), axis=1)
    charges, potentials = [], []
    for population in populations:
        q = nuclear - np.array([population[a:b].sum() for a, b in slices])
        charges.append(q[0])
        potentials.append(np.sum(q[1:] / distance[1:]))
    a, b = slices[0]
    own_repulsion = np.sum(outer[a:b] * coulomb[a:b])
    own_number = nuclear[0] - charges[0]
    k = own_repulsion / own_number if own_number > 1e-6 else 0.0
    at_nucleus = (np.sum(mol.atom_charges()[1:] / distance[1:])
                  - np.sum(density * inverse_r))
    return dict(binding=binding, electro=electrostatic, exchange=exchange_part,
                inner=inner_part, q=charges, V=potentials, k=k,
                number=own_number, nucleus=at_nucleus,
                spread=np.ptp(mf.mo_energy[core[2:]]))


def relaxation(mf, axis):
    """Self-consistent 2p hole along a symmetry axis; returns R and half-law R."""
    mol = mf.mol
    core = silicon_core(mf)
    coefficients = mf.mo_coeff.copy()
    dipole = np.einsum("x,xij->ij", axis, mol.intor("int1e_r"))
    direction = coefficients[:, core[1]] @ dipole @ coefficients[:, core[2:]]
    rotation, _ = np.linalg.qr(np.column_stack([direction, np.eye(3)]))
    coefficients[:, core[2:]] = coefficients[:, core[2:]] @ rotation
    hole_index = core[2]
    hole = coefficients[:, hole_index]
    orbitals = np.array([coefficients, coefficients])
    occupation = np.array([mf.mo_occ / 2, mf.mo_occ / 2])
    occupation[1, hole_index] = 0
    ion = scf.UHF(mol)
    ion._eri = mf._eri
    ion.conv_tol = 1e-8
    ion.max_cycle = 150
    frozen = np.array(ion.make_rdm1(orbitals, occupation))
    frozen_energy = ion.energy_tot(frozen)
    assert abs(frozen_energy - mf.e_tot + hole @ mf.get_fock() @ hole) < 1e-5
    ion = scf.addons.mom_occ(ion, orbitals, occupation)
    ion.kernel(dm0=frozen)
    assert ion.converged
    relaxed = np.array(ion.make_rdm1())
    coulomb, exchange = mf.get_jk(mol, np.outer(hole, hole))

    def repulsion(dm):
        return np.sum((dm[0] + dm[1]) * coulomb) - np.sum(dm[1] * exchange)

    energy = frozen_energy - ion.e_tot
    half = 0.5 * (repulsion(relaxed) - repulsion(frozen))
    assert energy > 0 and abs(half / energy - 1) < 0.10
    return energy, half


# Molecules and symmetry axes for the hole.
cases = {"SiH4": (["H"] * 4, Z_AXIS),
         "SiH3F": (["F", "H", "H", "H"], DIRECTIONS[0]),
         "SiH2F2": (["F", "F", "H", "H"], Z_AXIS),
         "SiHF3": (["H", "F", "F", "F"], DIRECTIONS[0]),
         "SiF4": (["F"] * 4, Z_AXIS),
         "Si(OH)4": (["OH"] * 4, Z_AXIS)}
data = {}
for name, (ligands, axis) in cases.items():
    state = ground_state(build(ligands))
    data[name] = initial_state(state)
    data[name]["R"], data[name]["half"] = relaxation(state, axis)
names = list(cases)
ref = data["SiH4"]


def shift(name, key):
    return EV * (data[name][key] - ref[key])


for name in names[1:]:
    parts = [abs(shift(name, key)) for key in ("electro", "exchange", "inner")]
    assert parts[0] == max(parts)
nuclear_shifts = [shift(n, "nucleus") for n in names]
orbital_shifts = [shift(n, "binding") for n in names]
correlation = np.corrcoef(nuclear_shifts, orbital_shifts)[0, 1]
assert correlation > 0.98

# A distant positive charge must raise the binding energy by Q/distance.
silane = build(["H"] * 4)
probe_charge, probe_distance = 0.5, 20.0
with silane.with_rinv_origin((0.0, 0.0, probe_distance)):
    probe = -probe_charge * silane.intor("int1e_rinv")
probed = ground_state(silane, probe)
probe_shift = -np.mean(probed.mo_energy[silicon_core(probed)[2:]]) - ref["binding"]
probe_expected = probe_charge / probe_distance
assert abs(probe_shift / probe_expected - 1) < 0.01

# Removing the two 3s electrons of Si2+ tests the own-charge coefficient.
ion2 = ground_state(build([], 2))
ion4 = ground_state(build([], 4))
free2, free4 = initial_state(ion2), initial_state(ion4)
removal_shift = free4["binding"] - free2["binding"]
assert abs(removal_shift / (2 * free2["k"]) - 1) < 0.10
core_relaxation, _ = relaxation(ion4, Z_AXIS)
assert ref["R"] > core_relaxation

# Fit the fluorine series; Si(OH)4 is outside the fit.
fits = []
for scheme in (0, 1):
    q = np.array([data[n]["q"][scheme] for n in names])
    y = EV * np.array([data[n]["electro"] - data[n]["V"][scheme] for n in names])
    slope, offset = np.polyfit(q[:5], y[:5], 1)
    error = slope * q + offset - y
    fits.append((slope, np.sqrt(np.mean(error[:5]**2)), error[5]))

# Electronic polarization in a solid, with rough dielectric constants.
E2 = constants.e / (4 * np.pi * constants.epsilon_0) * 1e9      # eV nm
eps_si, eps_ox, radius, thickness = 12.0, 2.1, 0.20, 2.0


def cavity(eps, a):
    return E2 / (2 * a) * (1 - 1 / eps)


def interface_gain(eps_here, eps_there, d):
    return E2 * (eps_there - eps_here) / (4 * eps_here * d * (eps_there + eps_here))


for eps in (eps_si, eps_ox):
    field_energy = [quad(lambda r: E2 / (2 * m * r**2), radius, np.inf)[0]
                    for m in (1.0, eps)]
    assert abs(field_energy[0] - field_energy[1] - cavity(eps, radius)) < 1e-7


def surface_charge_gain(eps_here, eps_there, d):
    def integrand(rho):
        s = np.hypot(rho, d)
        source = d / (eps_here * s**3)
        # Unknowns: normal fields on both sides and surface charge density.
        matrix = np.array([[1, 0, 2 * np.pi], [0, 1, -2 * np.pi],
                           [eps_here, -eps_there, 0]])
        sigma = np.linalg.solve(matrix, [source, source, 0])[2]
        return 2 * np.pi * rho * sigma / s
    return -0.5 * E2 * quad(integrand, 0, np.inf)[0]


for there in (eps_si, 1.0):
    assert abs(surface_charge_gain(eps_ox, there, 0.5)
               - interface_gain(eps_ox, there, 0.5)) < 1e-6

print("Geometry: Si-H, Si-F, Si-O, O-H (angstrom); SiOH angle (deg)")
print(f"  {BOND['H']:.2f} {BOND['F']:.2f} {BOND['OH']:.2f} "
      f"{OH_LENGTH:.2f}; {SIOH_ANGLE:.0f}")
print(f"SiH4 initial-state 2p binding: {EV*ref['binding']:.3f} eV")
print("Initial shifts from SiH4 (eV): total, electrostatic, exchange, inner")
for n in names[1:]:
    print(f"  {n:8s}" + "".join(f"{shift(n,k):9.3f}" for k in
                                ("binding", "electro", "exchange", "inner")))
print("Mulliken q (e), V (eV), k (eV/e), Lowdin q (e)")
for n in names:
    d = data[n]
    print(f"  {n:8s}{d['q'][0]:8.3f}{EV*d['V'][0]:9.3f}"
          f"{EV*d['k']:9.3f}{d['q'][1]:8.3f}")
print("Mulliken shifts (eV): k0*dq, dV, their sum, -N*dk, other remainder")
for n in names[1:]:
    d = data[n]
    own = EV * ref["k"] * (d["q"][0] - ref["q"][0])
    potential = EV * (d["V"][0] - ref["V"][0])
    shape = -EV * d["number"] * (d["k"] - ref["k"])
    rest = shift(n, "electro") - own - potential - shape
    print(f"  {n:8s}{own:8.3f}{potential:9.3f}{own+potential:8.3f}"
          f"{shape:8.3f}{rest:8.3f}")
for label, fit in zip(("Mulliken", "Lowdin"), fits):
    print(f"{label} fit: k {fit[0]:.3f} eV/e, rms {fit[1]:.3f} eV, "
          f"Si(OH)4 error {fit[2]:.3f} eV")
print("R, half-law R, change of R, full shift from SiH4 (eV)")
for n in names:
    d = data[n]
    print(f"  {n:8s}{EV*d['R']:9.3f}{EV*d['half']:9.3f}"
          f"{shift(n,'R'):9.3f}{shift(n,'binding')-shift(n,'R'):9.3f}")
print(f"Si4+ inner-shell relaxation: {EV*core_relaxation:.3f} eV")
print(f"Nuclear-potential correlation: {correlation:.5f} (no unit)")
print(f"SiF4 nuclear-potential shift: {shift('SiF4','nucleus'):.3f} eV")
print(f"Largest splitting of initial 2p levels: "
      f"{EV*max(data[n]['spread'] for n in names):.3f} eV")
print(f"Point-charge shift, computed/formula: {EV*probe_shift:.4f} / "
      f"{EV*probe_expected:.4f} eV")
print(f"Si2+ to Si4+ shift, computed/2k: {EV*removal_shift:.3f} / "
      f"{2*EV*free2['k']:.3f} eV")
print(f"Dielectric constants Si, oxide: {eps_si:.1f}, {eps_ox:.1f} (no unit)")
for a in (radius, 0.25):
    rsi, rox = cavity(eps_si, a), cavity(eps_ox, a)
    print(f"Cavity {a:.2f} nm: R_Si {rsi:.3f}, R_ox {rox:.3f}, "
          f"difference {rsi-rox:.3f} eV")
print(f"Oxide thickness: {thickness:.1f} nm")
for d in (0.5, 1.0, 1.5):
    print(f"Hole {d:.1f} nm from Si: Si-side gain "
          f"{interface_gain(eps_ox,eps_si,d):.3f}, vacuum-side gain "
          f"{interface_gain(eps_ox,1.0,thickness-d):.3f} eV")
field = 1.0                                      # MV/cm
print(f"Potential-energy drop at {field:.1f} MV/cm: "
      f"{field*1e8*thickness*1e-9:.3f} eV")
print("all good")
```

Printed output:

```
Geometry: Si-H, Si-F, Si-O, O-H (angstrom); SiOH angle (deg)
  1.48 1.58 1.63 0.96; 115
SiH4 initial-state 2p binding: 115.306 eV
Initial shifts from SiH4 (eV): total, electrostatic, exchange, inner
  SiH3F       1.399    1.425   -0.012   -0.015
  SiH2F2      2.831    2.883   -0.022   -0.030
  SiHF3       4.337    4.416   -0.031   -0.048
  SiF4        6.005    6.117   -0.041   -0.071
  Si(OH)4     2.344    2.373   -0.010   -0.018
Mulliken q (e), V (eV), k (eV/e), Lowdin q (e)
  SiH4       0.152   -1.477   13.567   0.063
  SiH3F      0.621   -5.758   13.967   0.250
  SiH2F2     0.972   -8.922   14.301   0.361
  SiHF3      1.250  -11.412   14.583   0.430
  SiF4       1.507  -13.737   14.880   0.493
  Si(OH)4    1.163  -14.393   14.554   0.252
Mulliken shifts (eV): k0*dq, dV, their sum, -N*dk, other remainder
  SiH3F      6.363   -4.281   2.081  -1.352   0.696
  SiH2F2    11.122   -7.445   3.677  -2.223   1.430
  SiHF3     14.897   -9.935   4.962  -2.794   2.248
  SiF4      18.391  -12.261   6.130  -3.272   3.258
  Si(OH)4   13.713  -12.916   0.797  -2.801   4.377
Mulliken fit: k 13.503 eV/e, rms 0.330 eV, Si(OH)4 error -1.994 eV
Lowdin fit: k 22.722 eV/e, rms 0.568 eV, Si(OH)4 error -3.366 eV
R, half-law R, change of R, full shift from SiH4 (eV)
  SiH4        8.131    8.168    0.000    0.000
  SiH3F       7.740    7.788   -0.391    1.789
  SiH2F2      7.388    7.444   -0.742    3.574
  SiHF3       7.050    7.124   -1.081    5.418
  SiF4        6.686    6.805   -1.445    7.449
  Si(OH)4     7.380    7.480   -0.750    3.094
Si4+ inner-shell relaxation: 3.124 eV
Nuclear-potential correlation: 0.99975 (no unit)
SiF4 nuclear-potential shift: 6.515 eV
Largest splitting of initial 2p levels: 0.107 eV
Point-charge shift, computed/formula: 0.6802 / 0.6803 eV
Si2+ to Si4+ shift, computed/2k: 31.382 / 32.466 eV
Dielectric constants Si, oxide: 12.0, 2.1 (no unit)
Cavity 0.20 nm: R_Si 3.300, R_ox 1.886, difference 1.414 eV
Cavity 0.25 nm: R_Si 2.640, R_ox 1.509, difference 1.131 eV
Oxide thickness: 2.0 nm
Hole 0.5 nm from Si: Si-side gain 0.241, vacuum-side gain -0.041 eV
Hole 1.0 nm from Si: Si-side gain 0.120, vacuum-side gain -0.061 eV
Hole 1.5 nm from Si: Si-side gain 0.080, vacuum-side gain -0.122 eV
Potential-energy drop at 1.0 MV/cm: 0.200 eV
all good
```
